\section*{Degeneracy and compensation settings in two-level Hall fits for 4H-SiC}

\section{What a fixed setting can hide}

A program that turns defect levels into carrier densities solves a charge-neutrality equation. Besides the levels, it needs a degeneracy for each charge state and a background of compensating charge. If these settings are wrong, the calculated density can still follow a measured Hall curve closely, because the fitted levels and donor densities move to make up the difference.

The synthetic experiment below, for nitrogen-doped 4H-SiC, shows the size of the problem. The standard error of the acceptor density is $0.012\times10^{15}\,\mathrm{cm^{-3}}$ if the other parameters are held at their best values, and $0.151\times10^{15}\,\mathrm{cm^{-3}}$ if they may readjust. In 200 repeated experiments, intervals of the first kind contained the true value in 5.5\% of cases. Replacing the donor degeneracy by the constant 2 halves the fitted acceptor density, with little sign of trouble in the quality of the fit.

\section{What the degeneracy setting means}

Nitrogen occupies hexagonal (h) and cubic (k) sites with densities $N_h$ and $N_k$. The ground-state binding energies $E_h<E_k$ are positive and measured downward from the conduction-band edge. Acceptors of density $N_A<N_h+N_k$ are taken to be fully ionised at all temperatures used. Holes are neglected, as suits this wide-gap n-type material.

For non-degenerate electrons with chemical potential $\mu$, measured from the band edge,
\begin{equation}
n=N_C e^{\mu/kT},\qquad
N_C=2\cdot3\,(m_1m_2m_3)^{1/2}
\left(\frac{2\pi kT}{h^2}\right)^{3/2}.
\end{equation}
The factor 2 counts spin and the factor 3 counts valleys; $m_1,m_2$ are the in-plane masses and $m_3$ is the mass along the $c$ axis.

The donor state built from three valleys splits into an orbital singlet and, higher by $\Delta_i$, a doublet. With spin these hold $2$ and $4$ one-electron states. Repulsion between electrons is assumed to keep a second one off the donor, so at most one of these states is occupied. The empty donor has weight 1, and an occupied state of energy $\epsilon$ has weight $e^{(\mu-\epsilon)/kT}$. The total occupied weight is therefore
\begin{equation}
2e^{(\mu+E_i)/kT}+4e^{(\mu+E_i-\Delta_i)/kT}
=g_i e^{E_i/kT}\frac{n}{N_C},
\quad g_i=2+4e^{-\Delta_i/kT}.
\end{equation}
The ionised fraction is the empty weight divided by the sum of all weights:
\begin{equation}
f_i=\frac{1}{1+a_i n},\qquad
a_i=\frac{g_i e^{E_i/kT}}{N_C}.
\end{equation}
The degeneracy setting is thus $g_i(T)$. It rises from 2 when the doublet is empty to 6 when $kT\gg\Delta_i$.

\section{The density and its sensitivities}

Neutrality requires
\begin{equation}
G(n)=n+N_A-\sum_{i=h,k}N_i f_i(n)=0.
\end{equation}
Since $\partial f_i/\partial n=-a_i f_i^2$,
\begin{equation}
G'=1+\sum_iN_i a_i f_i^2>0,\qquad
G''=-2\sum_iN_i a_i^2 f_i^3<0.
\end{equation}
Also $G(0)=N_A-N_h-N_k<0$, while $G$ grows without limit at large $n$. There is therefore one positive root. A concave curve lies below its tangents, so at the point where a tangent reaches zero $G$ is still at or below zero. Newton's method started at $n=0$ consequently rises towards the root without passing it.

The fit needs the response of $\ln n$ to each parameter. Differentiating $G(n,\theta)=0$ gives
\begin{equation}
\frac{\partial\ln n}{\partial\theta}
=-\frac{\partial G/\partial\theta}{nG'} .
\end{equation}
From $a_i n f_i=1-f_i$, the denominator is
\begin{equation}
D\equiv nG'=n+\sum_iN_i f_i(1-f_i).
\end{equation}
The numerators follow from $\partial G/\partial\ln N_i=-N_if_i$, from $\partial G/\partial\ln N_A=N_A$, and from $\partial a_i/\partial E_i=a_i/kT$, which gives $\partial f_i/\partial E_i=-f_i(1-f_i)/kT$. Hence
\begin{align}
\frac{\partial\ln n}{\partial\ln N_i}&=\frac{N_if_i}{D},&
\frac{\partial\ln n}{\partial\ln N_A}&=-\frac{N_A}{D},\\
\frac{\partial\ln n}{\partial E_i}
&=-\frac{N_if_i(1-f_i)}{kT\,D}.
\end{align}
More donors raise $n$; more acceptors or deeper donors lower it.

\section{Which temperatures fix which parameters}

When all donors are ionised, $n\to N_h+N_k-N_A$. Hot data fix this combination and not its three terms.

If $N_A<N_h$, the h donors alone can supply the compensating charge, and at low temperature the deeper k level is nearly neutral. Setting $f_k=0$ in the neutrality equation gives $f_h=(n+N_A)/N_h$. Because $a_hn=1/f_h-1$,
\begin{equation}
n=\frac{N_C}{g_h}e^{-E_h/kT}\,
\frac{N_h-N_A-n}{N_A+n}.
\label{eq:cold}
\end{equation}
Two limits follow. If $n\ll N_A$ and $n\ll N_h-N_A$, the last fraction becomes $(N_h-N_A)/N_A$, and the exponential carries the full energy $E_h$. If instead $N_A\ll n\ll N_h$, multiplying by $n$ gives
\begin{equation}
n\simeq\left(\frac{N_CN_h}{g_h}\right)^{1/2}e^{-E_h/2kT},
\end{equation}
with half that energy. The acceptor density is visible in the change between these slopes, which occurs near $n\sim N_A$. Data that stop well above this density lack that information.

\section{From likelihood to profile}

Let the Hall densities $n_H$ have independent Gaussian errors of known standard deviation $\sigma$ in $\ln n_H$. For a Hall factor of 1, minus twice the log-likelihood is, up to a constant,
\begin{equation}
\chi^2(\theta)=\sum_t
\frac{[\ln n_H(T_t)-\ln n(T_t;\theta)]^2}{\sigma^2},
\end{equation}
with $\theta=(\ln N_h,\ln N_k,\ln N_A,E_h,E_k)$. Let $J$ be the matrix of sensitivities at the data temperatures. Near a regular minimum, dropping the terms that multiply residuals by second derivatives leaves
\begin{equation}
\Delta\chi^2\simeq\delta^{T}F\delta,\qquad F=J^TJ/\sigma^2,
\qquad C=F^{-1}.
\end{equation}

Now displace one parameter by $\delta_i$ and let the others, collected in $\eta$, readjust. Let $b$ be the part of column $i$ of $F$ without its diagonal element, and $B$ the block belonging to the others. Then
\begin{equation}
\Delta\chi^2=F_{ii}\delta_i^2+2\delta_i b^T\eta+\eta^TB\eta.
\end{equation}
Setting the derivative with respect to $\eta$ to zero gives $\eta=-B^{-1}b\,\delta_i$, and therefore
\begin{equation}
\Delta\chi^2_{\rm prof}=(F_{ii}-b^TB^{-1}b)\,\delta_i^2 .
\end{equation}
Let $c$ be column $i$ of $C$ without $C_{ii}$. The corresponding column of $FC=1$ reads
\begin{equation}
F_{ii}C_{ii}+b^Tc=1,\qquad bC_{ii}+Bc=0.
\end{equation}
The second equation gives $c=-B^{-1}bC_{ii}$. Inserting it in the first gives $(F_{ii}-b^TB^{-1}b)C_{ii}=1$, so
\begin{equation}
\Delta\chi^2_{\rm prof}=\frac{\delta_i^2}{C_{ii}},\qquad
\eta_j=\frac{C_{ji}}{C_{ii}}\,\delta_i .
\end{equation}
The standard error is $\sqrt{C_{ii}}$. Freezing the other parameters gives $1/\sqrt{F_{ii}}$, which cannot be larger because $b^TB^{-1}b\ge0$.

In this Gaussian limit, $\Delta\chi^2_{\rm prof}$ at the true value is the square of a standard normal variable. It lies below 1 with probability 68.3\% and below 3.84 with probability 95\%. For a curved model these thresholds are approximate, but the profile itself can still be calculated by refitting at each chosen value.

\section{A lightly doped epilayer}

The synthetic sample has $N_h=N_k=10^{16}\,\mathrm{cm^{-3}}$, $N_A=10^{15}\,\mathrm{cm^{-3}}$, levels at 55 and 100 meV, and splittings $\Delta_h=8$ meV and $\Delta_k=45$ meV. There are 28 temperatures from 60 to 600 K, with $\sigma=0.02$.

Equation (\ref{eq:cold}) can be followed by hand at 60 K, where $kT=5.17$ meV. The masses 0.58, 0.31 and 0.33 $m_0$ give $N_C=1.834\times10^{19}(60/300)^{3/2}=1.64\times10^{18}\,\mathrm{cm^{-3}}$. The degeneracy is $g_h=2+4e^{-8/5.17}=2.85$, and $e^{-55/5.17}=2.40\times10^{-5}$. With $n=1.105\times10^{14}\,\mathrm{cm^{-3}}$ the last fraction is $8.89/1.11=8.01$, and the right side returns $1.1\times10^{14}\,\mathrm{cm^{-3}}$. The limiting form would use $9/1=9$ and give $1.24\times10^{14}\,\mathrm{cm^{-3}}$, 12\% too high: the coldest point is close to compensated freeze-out but not deep inside it.

The sensitivities show the main correlation. At 60 K, $f_h=0.111$, so $N_hf_h(1-f_h)=0.987\times10^{15}\,\mathrm{cm^{-3}}$. Keeping $n$ and the donor densities fixed requires
\begin{equation}
\frac{dE_h}{d\ln N_A}=-\frac{kT\,N_A}{N_hf_h(1-f_h)}
=-\frac{5.17\times1}{0.987}=-5.2\ \mathrm{meV}.
\end{equation}
A 10\% rise in $N_A$ is offset by a level about 0.5 meV shallower. In the fit to all the data, where the other parameters move too, the slope is $-6.0$ meV and the correlation coefficient is $-0.98$.

With the order $E_h<E_k$ kept, the best fit has $\chi^2=15.4$ for 23 degrees of freedom. It gives $N_A=0.84\times10^{15}\,\mathrm{cm^{-3}}$, with a 68\% profile interval of $0.71$ to $1.02$ in the same unit, and $E_h=56.1$ meV with an interval of 54.9 to 57.1 meV. The cubic level is $100.6$ meV, with an interval of 98.4 to 103.0 meV. In the 200 repeated experiments, all fitted in this order, the 68\% and 95\% profile rules for $N_A$ covered the truth in 65.5\% and 95.0\% of cases. These rates presuppose that the order is known.

The individual donor densities have errors of 5\% and 6\%, yet the net density $N_h+N_k-N_A$ has an error of 0.7\%. The net density shows the same 0.7\% scatter in the repeated fits. The data determine the total well and its division poorly.

A one-level fit with the 8 meV splitting gives $\chi^2=428$ and is ruled out. The site labels of the two levels are less secure. A fit started with the levels exchanged ends at $\chi^2=14.8$, slightly below the ordered solution. It assigns 86.4 meV to the level with the 8 meV splitting and 58.6 meV to the one with the 45 meV splitting. The deeper level has moved by 14 meV, far outside its quoted interval. The shallower level also lies outside its interval, and the acceptor density falls to $0.51\times10^{15}\,\mathrm{cm^{-3}}$, below the interval given above. All these intervals are therefore conditional on the assumed assignment, which these data do not decide while $N_h$ and $N_k$ are both free. The exchanged solution needs unequal densities, $N_h=11.7\times10^{15}$ and $N_k=7.6\times10^{15}\,\mathrm{cm^{-3}}$. The crystal has equal numbers of h and k sites, and if $N_h=N_k$ is imposed, as holds in this synthetic sample, the ordered fit gives $\chi^2=16.5$ and the exchanged one about 39.

\section{When the cold data are missing}

As $N_A\to0$, its sensitivity $-N_A/D$ vanishes. The profile in $\ln N_A$ then levels off at the $\chi^2$ of an uncompensated fit. If this plateau lies below the chosen threshold, there is no lower limit on $N_A$.

With all the data and the order $E_h<E_k$ kept, $\Delta\chi^2=591$ at $N_A=10^{11}\,\mathrm{cm^{-3}}$, which is effectively zero. With the levels exchanged the rise is still about 390, so compensation is clearly required under either assignment. With the same data cut at 110 K, $\Delta\chi^2$ is below 0.04 at each of the six scanned values from $10^{11}$ to $5\times10^{15}\,\mathrm{cm^{-3}}$. There is neither a lower nor an upper limit within the scan. Along this flat valley $E_h$ slides from 59.8 to 50.6 meV. The value at which the minimiser stops, about $10^{6}\,\mathrm{cm^{-3}}$, has no physical weight: the valley continues beyond the scan, and $\chi^2$ is lower by 0.4 near $3\times10^{16}\,\mathrm{cm^{-3}}$.

A good $\chi^2$ does not warn of this: the shortened set gives 11.8 for 15 nominal degrees of freedom. The flat profile does.

\section{The Hall factor as a hidden scale}

The measured density is $n_H=n/r$, where $r$ is the Hall factor. Putting $n=rn_H$ into neutrality and dividing by $r$ gives
\begin{equation}
n_H+\frac{N_A}{r}=\sum_i\frac{N_i/r}{1+(ra_i)n_H}.
\end{equation}
A constant $r$ is equivalent to dividing all densities by $r$ and multiplying each $g_i$ by $r$. A constant error in layer thickness has the same form. Hall data of this kind cannot separate these causes.

To estimate $r$, take current in the plane, a weak field $B$ along $c$, and a relaxation time $\tau$ that depends on energy alone. In its principal axes a valley of density $n_v$ has conductivities $n_ve^2\tau/m_1$ and $n_ve^2\tau/m_2$, and a Hall conductivity of magnitude $n_ve^3B\tau^2/(m_1m_2)$. Rotation in the plane leaves the Hall part unchanged, while the sum over three valleys at $120^\circ$ averages the other two. With thermal averages,
\begin{align}
\sigma_0&=\frac{ne^2\langle\tau\rangle}{2}
\left(\frac1{m_1}+\frac1{m_2}\right),\qquad
|\sigma_{xy}|=\frac{ne^3B\langle\tau^2\rangle}{m_1m_2},\\
r&=\frac{ne\,|\sigma_{xy}|}{B\sigma_0^2}
=\frac{4m_1m_2}{(m_1+m_2)^2}\,
\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.
\end{align}
The valley factor is $4(0.58)(0.31)/0.89^2=0.908$. The averages carry the weight $x^{3/2}e^{-x}$, with $x$ the kinetic energy over $kT$. For acoustic-phonon scattering, $\tau\propto x^{-1/2}$, and the second factor is $\Gamma(3/2)\Gamma(5/2)/\Gamma(2)^2=3\pi/8=1.178$. The product is $r=1.07$.

\section{How far the neglected physics moves the answer}

Each case below alters noise-free data, or the degeneracy used in the fit, and refits the five parameters. The resulting shifts are systematic and add to the statistical errors.

\emph{Constant degeneracy.} Replacing $g_i(T)$ by 2 multiplies the fitted $N_A$ by 0.48 and raises $E_h$ by 4.4 meV. The model contains $g_i$ only through $g_ie^{E_i/kT}$, so at fixed densities too small a $g_i$ calls for an extra energy $kT\ln(g_i/2)$. For the h level this is 1.8 meV at 60 K and 8.6 meV at 141 K. One constant shift cannot serve both temperatures: with the densities frozen, $E_h$ rises by 2.6 meV and $\chi^2$ is 236. Once the densities are free, the fit slides along the $N_A$--$E_h$ correlation, where $-6.0\ln0.48=4.4$ meV; with $N_A$ alone held at its true value, $E_h$ moves by only 0.2 meV. The misfit is $\chi^2=3.0$, small beside the ordinary scatter of $\chi^2$ for 23 degrees of freedom, $\sqrt{46}\simeq7$.

\emph{Hall factor.} A constant $r=1.07$ lowers the three densities by 7 to 14\%. A second case mixes acoustic and ionised-impurity scattering, with rates proportional to $x^{1/2}$ and $(60\,\mathrm{K}/T)^3x^{-3/2}$. Here $r$ is 0.94 at 60 K and 1.06 at 600 K. The fitted $N_A$ is then 39\% too high and $E_h$ is 2.0 meV too low, with a misfit of 1.2. The 60 K scale is a chosen model value; scales of 30 K and 120 K make $N_A$ 5\% and 57\% too high. The model also holds the ion density fixed and leaves out optical and intervalley phonons.

\emph{Level shifts by ions.} An estimate of the reduction in binding is $e^2(n+N_A)^{1/3}/(4\pi\varepsilon)$, with relative permittivity 10. It grows from 1.5 meV at 60 K to 3.9 meV at 600 K. The fit gives $N_A$ 27\% too high and levels 2.5 and 3.4 meV below their zero-density values. The coefficient is an order-of-magnitude estimate.

\emph{Higher donor states.} A hydrogen-like second shell with 24 states and 13 meV binding raises the fitted $E_k$ by 2.3 meV and lowers $N_h$ by 4\%. Still higher shells, left out here, hold more states and push both numbers further in the same direction, so these shifts are not the full effect. Fermi statistics in the band change the densities by about 0.1\% or less and can be ignored at this doping.

\emph{Hopping.} Suppose conduction between donors adds a fraction $s$ to the band conductivity but no Hall voltage. Since $n_H\propto\sigma_0^2/|\sigma_{xy}|$, the apparent density is multiplied by $(1+s)^2$. A 2\% error in $\ln n_H$ corresponds to $s=e^{0.01}-1=1.0\%$. The size of $s$ is not predicted here.

\section{Comparison with real layers}

Total donor densities of order $10^{16}\,\mathrm{cm^{-3}}$ are used in voltage-blocking 4H-SiC layers of moderate rating; higher voltages need lighter doping. The levels, splittings, masses and permittivity are rough values for this material. Compensation of 5\% is plausible, though a clean layer may have less; the crossover to full activation energy then moves to lower temperature. Real samples break the assumption of a known, constant Hall factor. In the mixed-scattering model with the 60 K scale this moves $N_A$ by 39\%, more than its statistical error, which is 18\% at the best fit and roughly 23\% over repeated fits. The size of the shift in a real layer depends on its scattering and is not predicted here. Acceptor-like defects that change charge within the measured range would also break the model, and their effect is not estimated here. Nor is that of the second conduction-band minimum of 4H-SiC, roughly 0.1 eV above the first, which adds band states at the hot end.

\section{Choosing the settings}

\begin{itemize}
\item Enter $g_i(T)$ with the split donor states when the splittings are known. If the program accepts only a constant, evaluate $kT\ln(g_i/g_{\rm const})$ over the temperatures used. Its variation warns that the fitted densities and levels will be distorted. In this example $g_{\rm const}=4$ leaves $N_A$ within 4\% but lowers $E_k$ by 10.5 meV, with no visible misfit.

\item Leave the compensating charge free if the data reach densities well below $N_A$ and band conduction still dominates there. Otherwise take it from an independent measurement, or report the levels as a function of its assumed value.

\item Refit all other parameters at each point of a profile. Carry the scan towards zero compensation and well above the best value. A flat profile is a result about the data, not a failure of the minimiser.

\item Fit both site assignments. If their $\chi^2$ values are similar, use independent evidence for the labels, such as the expected ratio of site densities, or quote both solutions.

\item When judging a calculated donor level against such a fit, add the systematic shifts to the profile interval. In this example the statistical error of $E_h$ is 1.1 meV, while single effects among those tried move it by up to 4.4 meV. Agreement or disagreement at the 1 meV level would therefore say little about the calculation.
\end{itemize}

The full correlation matrix, the acceptor scans and the table of biases are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
masses (m0): 0.58 0.31 0.33  DOS mass per valley (m0): 0.390
NC at 300 K: 1.834e+19 cm^-3; relative permittivity 10.0
true Nh, Nk, NA (1e15 cm^-3): 10.0 10.0 1.0
true Eh, Ek; splittings h, k (meV): 55 100; 8 45
points 28, noise in ln n 0.02, warm points (T>=110 K) 20
T (K) | n true, n data (cm^-3) | ionised fraction h, k
  60.0 1.105e+14 1.105e+14 0.111 0.000
  91.9 2.024e+15 1.984e+15 0.300 0.002
 140.8 6.897e+15 6.964e+15 0.693 0.097
 215.6 1.407e+16 1.427e+16 0.899 0.608
 330.3 1.797e+16 1.732e+16 0.971 0.926
 600.0 1.885e+16 1.865e+16 0.994 0.991
fit (1e15 cm^-3 or meV): best | sd | sd others fixed | profile 68%
Nh   10.297   0.472   0.060     9.837 to   10.773
Nk    9.195   0.582   0.110     8.623 to    9.789
NA    0.835   0.151   0.012     0.705 to    1.019
Eh   56.085   1.101   0.067    54.866 to   57.102
Ek  100.644   2.282   0.909    98.434 to  102.984
chi2 min 15.39 for 23 degrees of freedom; starts agreeing 8 of 8
chi2 one-level fit 428.2; swapped-site start 14.79
swapped-start Eh, Ek (meV): 86.42 58.58
correlation matrix, order Nh Nk NA Eh Ek
Nh   1.000  -0.963  -0.818   0.904   0.889
Nk  -0.963   1.000   0.881  -0.940  -0.805
NA  -0.818   0.881   1.000  -0.983  -0.708
Eh   0.904  -0.940  -0.983   1.000   0.786
Ek   0.889  -0.805  -0.708   0.786   1.000
path dEh/dlnNA: -5.98 meV; equivalent pivot temperature 63.8 K
sd of ln(Nh+Nk-NA): Fisher 0.0069, repeated fits 0.0069
NA coverage, 200 fits: profile 68% 0.655, 95% 0.950; others-fixed sd 0.055
NA (cm^-3) | all data: dchi2, Eh (meV) | warm data: dchi2, Eh (meV)
1.0e+11     591.30   66.47      0.000   59.80
3.0e+14      59.41   61.41      0.011   58.90
7.0e+14       1.10   57.12      0.022   57.82
1.0e+15       0.83   55.00      0.028   57.08
2.0e+15       8.91   50.82      0.038   54.97
5.0e+15      12.55   45.84      0.001   50.56
warm-data best NA 1.16e+06 cm^-3, Eh 59.80 meV, chi2 11.82
bias: fit/true Nh Nk NA | shift Eh Ek (meV) | chi2
constant Hall factor  0.927 0.934 0.860    0.74    1.29    0.033
running Hall factor   1.022 0.929 1.387   -2.04   -2.80    1.245
fit with g=2 only     0.831 1.093 0.478    4.40    1.50    2.962
n=2 donor shell       0.961 0.995 0.967   -0.05    2.25    1.753
ion level shift       1.045 0.984 1.270   -2.48   -3.42    0.099
Fermi statistics      1.000 1.000 0.999    0.00    0.01    0.000
Hall factor: valley part 0.908, constant case 1.070
running Hall factor at 60 K, 600 K: 0.937 1.057
ion level shift at 60 K, 600 K (meV): 1.49 3.90
n=2 shell binding 13.27 meV; donor radius 1.36 nm; N^(1/3)a 0.0368
hopping share of band conductivity moving n_H by one sigma: 1.01 %
\end{verbatim}
